**Poisson threshold fluctuation from fluorine ions under a small gate**

The program examines σ_V = (e d/ε)√(n/A), where e is the elementary charge, d the ion depth below the gate, ε the permittivity, n the mean ion density per area and A the gate area. For 10¹³ cm⁻² ions 10 nm below a 100 × 200 nm gate it gives 45 mV, on a mean shift of 2.01 V. It asserts that a nonlinear Poisson solution needs the predicted gate shift to restore its electron density, and that quadrature of the single-ion potential reproduces the shift per ion and the local roughness. It also asserts that random sampling of ion numbers and depths reproduces the predicted spreads. A resistor network for the subthreshold current is asserted to follow the area average when disorder is weak, and to stay correlated with it at 300 K. There the output shows a threshold spread of 47.8 mV, against 44.1 mV for the area average of the same 300 devices. The lines marked "with edge loss" give the channel potential averaged over the finite gate footprint; they are not referred to gate voltage, whose own coupling to the channel is also reduced. The remaining lines size depth and dose errors, barrier fields, tunnelling and electron degeneracy for the same rough device parameters.

## Numerical check

```python
"""
Threshold fluctuation from randomly placed fluorine ions under a gate.
Result under test:  sigma_V = (e d / eps) * sqrt(n / A)
  e    elementary charge          eps  permittivity of the barrier
  d    depth of ions below gate   n    mean ion density per area
  A    gate area = length * width
Each ion carries charge -e and raises the threshold of an n-channel device.
Internal units: nm, V, K; areal densities in 1/nm^2 (0.1/nm^2 = 1e13/cm^2).
Device parameters are rough typical values for a thinned AlGaN/GaN barrier.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.special import j0
from scipy.signal import resample
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve

rng = np.random.default_rng(12345)
PER_CM2 = 1e14                      # 1/nm^2 expressed in 1/cm^2
eps_r = 9.0
n_ion = 1e13 / PER_CM2
depth = 10.0
length, width = 100.0, 200.0
area = length * width
barrier = 15.0                      # barrier thickness
centroid = 3.0                      # electron centroid below interface
plane = barrier + centroid          # depth of the channel plane
n_pol = 8e12 / PER_CM2              # net positive polarization charge
phi_gate, offset = 1.0, 0.3         # gate barrier, band offset (eV)
mass = 0.2 * const.m_e
straggle = 2.0
site_density = 44.0                 # lattice sites per nm^3, rough
T_room, T_hot = 300.0, 450.0
kT = const.k * T_room / const.e
kT_hot = const.k * T_hot / const.e
K = const.e / (eps_r * const.epsilon_0) * 1e9     # e/eps in V nm

# Derived formulas
N_mean = n_ion * area
per_ion = K * depth / area
mean_shift = K * n_ion * depth
sigma_V = K * depth * np.sqrt(n_ion / area)
sigma_straggle = K * np.sqrt(n_ion * (depth**2 + straggle**2) / area)
sigma_local = K * np.sqrt(n_ion / (8 * np.pi)
                          * np.log(plane**2 / (plane**2 - depth**2)))
VT_before = phi_gate - offset - K * n_pol * barrier
VT_after = VT_before + mean_shift
assert abs(sigma_V - 0.045) < 0.0005

# Test: nonlinear one-dimensional Poisson equation, gate at z = 0
dz = 0.5
z = np.arange(1, 200) * dz
second = (np.diag(-2 * np.ones(z.size)) + np.diag(np.ones(z.size - 1), 1)
          + np.diag(np.ones(z.size - 1), -1)) / dz**2
i_ion = int(np.argmin(abs(z - depth)))
i_face = int(np.argmin(abs(z - barrier)))
n_c = 2 * (mass * const.k * T_room
           / (2 * np.pi * const.hbar**2))**1.5 * 1e-27


def solve_stack(gate, bottom, ions, dos):
    """Potential and electron sheet density; Boltzmann electrons in buffer."""
    fixed = np.zeros(z.size)
    fixed[i_ion] += K * ions / dz
    fixed[i_face] -= K * n_pol / dz
    fixed[0] -= gate / dz**2
    fixed[-1] -= bottom / dz**2
    psi = np.linalg.solve(second, fixed)
    if dos == 0:
        return psi, 0.0
    buffer = (z > barrier + 0.1 * dz).astype(float)
    for _ in range(80):
        dens = dos * np.exp(psi / kT) * buffer
        residual = second @ psi - fixed - K * dens
        step = np.linalg.solve(second - np.diag(K * dens / kT), -residual)
        psi = psi + step
        if np.max(abs(step)) < 1e-12:
            break
    assert np.max(abs(step)) < 1e-9
    return psi, np.sum(dos * np.exp(psi / kT) * buffer) * dz


gate0 = -K * n_pol * barrier + 0.1
far_end = -0.6      # low enough that no electrons gather at the far boundary
ns_without = solve_stack(gate0, far_end, 0.0, n_c)[1]
ns_with = solve_stack(gate0 + mean_shift, far_end, n_ion, n_c)[1]
ns_unshifted = solve_stack(gate0, far_end, n_ion, n_c)[1]
assert ns_without * PER_CM2 > 1e10
assert abs(ns_with / ns_without - 1) < 1e-6
assert ns_unshifted < 1e-6 * ns_without
psi_T = solve_stack(VT_after - phi_gate + offset, 0.0, n_ion, 0)[0]
assert abs(psi_T[i_face]) < 1e-8 and abs(psi_T[-1]) < 1e-8


# Test: potential of one ion with its image, and its integrals
def ion_potential(r, d=depth, h=plane):
    """K/(4 pi) * (1/near - 1/far), written without cancellation."""
    near = np.sqrt(r**2 + (h - d)**2)
    far = np.sqrt(r**2 + (h + d)**2)
    return K / (4 * np.pi) * 4 * h * d / (near * far * (near + far))


def mode(k):
    """Lateral Fourier transform of the potential of one ion."""
    safe = np.where(k > 0, k, 1.0)
    ratio = np.where(k > 0, np.sinh(safe * depth) / safe, depth)
    return K * np.exp(-k * plane) * ratio


plane_integral = quad(lambda r: 2 * np.pi * r * ion_potential(r),
                      0, np.inf, limit=300)[0]
assert abs(plane_integral / (K * depth) - 1) < 1e-6
square_integral = quad(lambda r: 2 * np.pi * r * ion_potential(r)**2,
                       0, np.inf, limit=300)[0]
assert abs(np.sqrt(n_ion * square_integral) / sigma_local - 1) < 1e-6
for r_test in (0.0, 7.0, 20.0):
    inverse = quad(lambda k: k * j0(k * r_test) * float(mode(k)) / (2 * np.pi),
                   0, 6, limit=300, epsabs=1e-12)[0]
    assert abs(inverse / ion_potential(r_test) - 1) < 1e-6

# Test: direct sampling of ion number and ion depths
trials = 40000
numbers = rng.poisson(N_mean, trials)
sampled = np.array([rng.normal(depth, straggle, m).sum() for m in numbers])
sampled *= K / area
sigma_sampled = sampled.std()
assert abs(sigma_sampled / sigma_straggle - 1) < 0.012
assert abs((per_ion * numbers).std() / sigma_V - 1) < 0.015


# Edge loss: average the ion potential over the finite gate footprint
def corner(x, y, h):
    R = np.sqrt(x * x + y * y + h * h)
    return (x * np.log(y + R) + y * np.log(x + R)
            - h * np.arctan(x * y / (h * R)))


def collected(x, y, lx, ly):
    """Plane integral of ion potential over the footprint, divided by e/eps."""
    total = 0.0
    for h, sign in ((plane - depth, 1), (plane + depth, -1)):
        total = total + sign * (corner(lx - x, ly - y, h) - corner(-x, ly - y, h)
                                - corner(lx - x, -y, h) + corner(-x, -y, h))
    return total / (4 * np.pi)


assert abs(collected(5e4, 5e4, 1e5, 1e5) / depth - 1) < 1e-3
gx, gy = np.meshgrid(np.arange(0.5, length), np.arange(0.5, width),
                     indexing="ij")
brute = np.sum(ion_potential(np.hypot(gx - 12.0, gy - 30.0))) / K
assert abs(brute / collected(12.0, 30.0, length, width) - 1) < 2e-3
fraction = collected(gx, gy, length, width) / depth
sigma_edge = sigma_V * np.sqrt(np.mean(fraction**2))
mean_edge = mean_shift * np.mean(fraction)


# Subthreshold current through the rough channel: resistor network
def build_network(nx, ny):
    idx = np.arange(nx * ny).reshape(nx, ny)
    a = np.concatenate([idx[:-1].ravel(), idx.ravel()])
    b = np.concatenate([idx[1:].ravel(), np.roll(idx, -1, axis=1).ravel()])
    m = np.arange(a.size)
    inc = coo_matrix((np.r_[np.ones(a.size), -np.ones(a.size)],
                      (np.r_[m, m], np.r_[a, b])),
                     shape=(a.size, nx * ny)).tocsr()
    return inc, inc.T.tocsr(), a, b, idx[0], idx[-1], nx, ny


def network_shift(U, thermal, net):
    """Threshold shift read from the small-bias subthreshold conductance."""
    inc, inc_t, a, b, left, right, nx, ny = net
    base = U.mean()
    u = (U - base).ravel() / thermal
    g = np.exp(-(u[a] + u[b]) / 2)
    g_left, g_right = np.zeros(u.size), np.zeros(u.size)
    g_left[left] = 2 * np.exp(-u[left])
    g_right[right] = 2 * np.exp(-u[right])
    matrix = (inc_t @ diags(g) @ inc + diags(g_left + g_right)).tocsc()
    v = spsolve(matrix, g_left, permc_spec="MMD_AT_PLUS_A")
    conductance = np.sum(g_right * v)
    return base - thermal * np.log(conductance * nx / ny)


cell = 4.0
nx, ny = int(length / cell), int(width / cell)
kx = 2 * np.pi * np.fft.fftfreq(nx, cell)
ky = 2 * np.pi * np.fft.fftfreq(ny, cell)
kernel = mode(np.hypot(kx[:, None], ky[None, :]))
net = build_network(nx, ny)
net_fine = build_network(2 * nx, 2 * ny)
devices = 300
averages, cold, hot, maps = [], [], [], []
for _ in range(devices):
    counts = rng.poisson(n_ion * cell**2, (nx, ny))
    U = np.fft.ifft2(np.fft.fft2(counts) * kernel).real / cell**2
    maps.append(U)
    averages.append(U.mean())
    cold.append(network_shift(U, kT, net))
    hot.append(network_shift(U, kT_hot, net))
averages, cold, hot, maps = map(np.array, (averages, cold, hot, maps))
res_cold, res_hot = cold - averages, hot - averages
inside = np.sqrt(np.mean(maps.var(axis=(1, 2))))
correlation = np.corrcoef(averages, cold)[0, 1]
# sampling error of a standard deviation from 300 devices is about 4 percent
assert abs(averages.std() / sigma_V - 1) < 0.16
# periodic copies of the ions add a few percent to the local roughness
assert abs(maps.std() / sigma_local - 1) < 0.12
# weak-disorder limit: the current must see the plain area average
weak = [network_shift(U, 100 * kT, net) - U.mean() for U in maps[:5]]
assert np.max(np.abs(weak)) < 0.0015
assert correlation > 0.8
assert res_hot.std() < res_cold.std()
grid_change = []
for U, coarse in zip(maps[:8], cold[:8]):
    fine = resample(resample(U, 2 * nx, axis=0), 2 * ny, axis=1)
    grid_change.append(network_shift(fine, kT, net_fine) - coarse)
grid_rms = np.sqrt(np.mean(np.square(grid_change)))
assert grid_rms < 0.005

# Remaining neglected effects for the same numbers
occupied = n_ion / (2 * straggle * site_density)
field_low = K * n_pol * 10                       # V/nm to MV/cm
field_top = K * (n_pol - n_ion) * 10
hump = offset + K * n_pol * (barrier - depth)
zz = np.linspace(0, barrier, 3001)
edge = np.interp(zz, [0, depth, barrier], [phi_gate - VT_after, hump, offset])
assert edge.min() > 0
kappa = np.sqrt(2 * mass * const.e * edge) / const.hbar * 1e-9
wkb = 2 * trapezoid(kappa, zz)
states = mass * const.k * T_room / (np.pi * const.hbar**2) * 1e-4
valley = 1e10 * np.exp(inside / kT)
sigma_power = K * depth * np.sqrt(n_ion / (1e3 * 1e6))


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("ion density", n_ion * PER_CM2, "cm^-2", ".3g")
show("ion depth", depth, "nm")
show("gate length", length, "nm")
show("gate width", width, "nm")
show("relative permittivity", eps_r)
show("barrier thickness", barrier, "nm")
show("channel plane depth", plane, "nm")
show("polarization charge / e", n_pol * PER_CM2, "cm^-2", ".3g")
show("gate barrier", phi_gate, "eV")
show("band offset", offset, "eV")
show("electron mass / free mass", mass / const.m_e)
show("e/eps", K, "V nm")
show("mean ion number", N_mean)
show("std of ion number", np.sqrt(N_mean))
show("relative spread", 100 / np.sqrt(N_mean), "%", ".3g")
show("shift per ion", per_ion * 1e3, "mV")
show("mean threshold shift", mean_shift, "V")
show("SIGMA_V, formula", sigma_V * 1e3, "mV")
show("threshold without fluorine", VT_before, "V", ".3f")
show("threshold with fluorine", VT_after, "V", ".3f")
show("threshold / sigma_V", VT_after / sigma_V, "", ".3g")
show("Poisson test sheet density", ns_without * PER_CM2, "cm^-2", ".3g")
show("same, fluorine and shifted gate", ns_with * PER_CM2, "cm^-2", ".3g")
show("depth straggle", straggle, "nm")
show("sigma with straggle, formula", sigma_straggle * 1e3, "mV")
show("sigma with straggle, sampled", sigma_sampled * 1e3, "mV")
show("sigma with edge loss", sigma_edge * 1e3, "mV", ".3g")
show("mean shift with edge loss", mean_edge, "V", ".3g")
show("local roughness, formula", sigma_local * 1e3, "mV", ".3g")
show("roughness inside one device", inside * 1e3, "mV", ".3g")
show("kT/e at 300 K", kT * 1e3, "mV", ".3g")
show("kT/e at 450 K", kT_hot * 1e3, "mV", ".3g")
show("network devices", devices)
show("network: std of area average", averages.std() * 1e3, "mV", ".3g")
show("network: threshold std, 300 K", cold.std() * 1e3, "mV", ".3g")
show("network: threshold std, 450 K", hot.std() * 1e3, "mV", ".3g")
show("current minus average, mean 300 K", res_cold.mean() * 1e3, "mV", ".2g")
show("current minus average, std 300 K", res_cold.std() * 1e3, "mV", ".2g")
show("current minus average, mean 450 K", res_hot.mean() * 1e3, "mV", ".2g")
show("current minus average, std 450 K", res_hot.std() * 1e3, "mV", ".2g")
show("correlation, current vs average", correlation, "", ".3f")
show("rms change on halved grid", grid_rms * 1e3, "mV", ".2g")
show("site density (rough)", site_density * 1e21, "cm^-3", ".2g")
show("fraction of sites occupied", occupied, "", ".2g")
show("field below ions at threshold", field_low, "MV/cm", ".3g")
show("field above ions at threshold", field_top, "MV/cm", ".3g")
show("barrier top above Fermi level", hump, "eV", ".3g")
show("tunnelling exponent at threshold", wkb, "", ".3g")
show("thermal state density", states, "cm^-2", ".3g")
show("valley density for 1e10 cm^-2 level", valley, "cm^-2", ".2g")
show("shift from 1 nm depth error", K * n_ion * 1e3, "mV", ".3g")
show("shift from 1% dose error", 0.01 * mean_shift * 1e3, "mV", ".3g")
show("sigma_V, 1 um x 1 mm gate", sigma_power * 1e3, "mV", ".2g")
print("all tests passed")
```

Output:

```
ion density: 1e+13 cm^-2
ion depth: 10 nm
gate length: 100 nm
gate width: 200 nm
relative permittivity: 9
barrier thickness: 15 nm
channel plane depth: 18 nm
polarization charge / e: 8e+12 cm^-2
gate barrier: 1 eV
band offset: 0.3 eV
electron mass / free mass: 0.2
e/eps: 2.011 V nm
mean ion number: 2000
std of ion number: 44.72
relative spread: 2.24 %
shift per ion: 1.005 mV
mean threshold shift: 2.011 V
SIGMA_V, formula: 44.96 mV
threshold without fluorine: -1.713 V
threshold with fluorine: 0.298 V
threshold / sigma_V: 6.63
Poisson test sheet density: 1.43e+11 cm^-2
same, fluorine and shifted gate: 1.43e+11 cm^-2
depth straggle: 2 nm
sigma with straggle, formula: 45.85 mV
sigma with straggle, sampled: 45.96 mV
sigma with edge loss: 28 mV
mean shift with edge loss: 1.23 V
local roughness, formula: 77 mV
roughness inside one device: 69.4 mV
kT/e at 300 K: 25.9 mV
kT/e at 450 K: 38.8 mV
network devices: 300
network: std of area average: 44.1 mV
network: threshold std, 300 K: 47.8 mV
network: threshold std, 450 K: 46.5 mV
current minus average, mean 300 K: -20 mV
current minus average, std 300 K: 19 mV
current minus average, mean 450 K: -15 mV
current minus average, std 450 K: 15 mV
correlation, current vs average: 0.920
rms change on halved grid: 0.3 mV
site density (rough): 4.4e+22 cm^-3
fraction of sites occupied: 0.00057
field below ions at threshold: 1.61 MV/cm
field above ions at threshold: -0.402 MV/cm
barrier top above Fermi level: 1.1 eV
tunnelling exponent at threshold: 62.4
thermal state density: 2.16e+12 cm^-2
valley density for 1e10 cm^-2 level: 1.5e+11 cm^-2
shift from 1 nm depth error: 201 mV
shift from 1% dose error: 20.1 mV
sigma_V, 1 um x 1 mm gate: 0.2 mV
all tests passed
```
